Dear colleague,

The equilibrium profile of your protons, 2 × 10¹² cm$^{-2}$ in a 200 nm buried oxide, is symmetric about mid-oxide if the two oxide faces are at the same potential. I want to drop that assumption. In the model below, a drop of 10 mV between the faces moves the flat-band voltage by 0.865 V.

Let $x$ run from the substrate face at $0$ to the film face at $t$. The protons are mobile, carry charge $+q$ each, stay inside the oxide and have fixed total charge $Q_m$ per area. They are the sole charge in an oxide of uniform permittivity $\varepsilon$, and they obey mean-field Boltzmann statistics, $n\propto e^{-q\psi/k_BT}$. Poisson's equation, $\psi''=-qn/\varepsilon$, then becomes

$$\frac{d^2\ln n}{dx^2}=\frac{q^2n}{\varepsilon k_BT}.$$

It is solved by

$$n=n_0\sec^2[k(x-x_0)],\qquad k^2=\frac{q^2n_0}{2\varepsilon k_BT},$$

with $|k(x-x_0)|<\pi/2$ throughout the oxide, because the second derivative of $\ln\sec^2[k(x-x_0)]$ is $2k^2\sec^2[k(x-x_0)]$.

**Where the assumption enters.** The constants $k$ and $x_0$ need two conditions. One is the total charge. The other is the drop $V=\psi(t)-\psi(0)$. Write $y=kt/2$, $\eta=k(x_0-t/2)$, $v=qV/k_BT$ and $S=qQ_m/(C_{ox}k_BT)$, with $C_{ox}=\varepsilon/t$. Integrating $n$, and taking the ratio of its values at the two faces, gives

$$4y\,[\tan(y+\eta)+\tan(y-\eta)]=S,\qquad v=2\ln\frac{\cos(y-\eta)}{\cos(y+\eta)}.$$

Setting $V=0$ forces $\eta=0$, hence $x_0=t/2$ and $8y\tan y=S$. In the original variables this is

$$Q_m=\frac{4\varepsilon k_BTk}{q}\tan\frac{kt}{2}.$$

Grounding both silicon layers equalises their Fermi levels. If the layers are mirror images of each other, the symmetric solution has $V=0$. If their doping differs, symmetry no longer supplies that condition, and $V$ has to be kept.

**The first correction.** Reflecting the oxide about its middle reverses $V$ and $\eta$ but leaves $k$ alone, so $k$ has no term linear in $V$. Expanding the second condition at fixed $y$ gives

$$\eta=\frac{v}{4\tan y}.$$

The field follows from the Boltzmann factor: $qE/k_BT=d\ln n/dx=2k\tan[k(x-x_0)]$. At the substrate face it is $E(0)=-(2k_BTk/q)\tan(y+\eta)$, and its first-order change is

$$\delta E(0)=-\frac{2k_BTk}{q}\,\eta\sec^2y=-\frac{kV}{\sin 2y}.$$

Integrating Poisson's equation twice brings in the centroid $\bar x$ of the protons:

$$V=-E(0)\,t-\frac{Q_m(t-\bar x)}{\varepsilon}.$$

The centroid therefore moves from $t/2$ by

$$\delta\bar x=-\frac{\varepsilon V}{Q_m}\left(\frac{2y}{\sin 2y}-1\right),$$

or, using $S=8y\tan y$,

$$\frac{\delta\bar x}{t}=-\frac{v}{8}\left(\frac{1}{\sin^2y}-\frac{\cot y}{y}\right).$$

A positive $V$ pushes the protons towards the substrate, as it should for positive charge. The coefficient of $-v$ tends to $1/12$ for $S\to0$ and to $1/8$ for $S\to\infty$.

Now suppose the protons equilibrate under $V$ and then stay frozen while you read the flat-band voltage of the film, with the substrate as gate. At flat band the field vanishes at $x=t$, so the protons contribute $V_{FB}=-Q_m\bar x/\varepsilon$, and

$$\delta V_{FB}=V\left(\frac{2y}{\sin 2y}-1\right).$$

**Its size in your oxide.** I take a temperature of 300 K, an assumed relative permittivity of 4 and an assumed drop of 10 mV, so these are the model's numbers:

| Quantity | Value |
|---|---|
| $S$ | 700 |
| $y$ at $V=0$ | 1.553 |
| Density at a face relative to mid-oxide, $V=0$ | 3170 |
| Proton part of $V_{FB}$, $V=0$ | −9.05 V |
| Centroid shift $\delta\bar x$ | −9.56 nm |
| $\delta V_{FB}/V$ | 86.5 |
| $\delta V_{FB}$ | 0.865 V |

The correction is 9.56 percent of the magnitude of the symmetric result. Solving the two conditions numerically, without expanding in $v$, gives 0.862 V, which agrees with the first-order value to within 1 percent.

The leverage comes from the proton charge itself. The drop moves the centroid by a fraction of $t$ set by $v$, and $Q_m/\varepsilon$ converts that displacement into a voltage. To keep this contribution to the flat-band voltage below 0.1 V in the model, the drop between the faces during equilibration must stay below 1.16 mV.